**Interference ripple in Fowler-Nordheim current**

For an opaque triangular barrier, the program tests T/T₀ = 1/{π[q Ai²(−s) + Ai'²(−s)/q]}, where T is the transmission with an abrupt anode and T₀ that of the same ramp without an anode interface. Here s = κL, L is the run from turning point to anode, κ = (2meF/ħ²)^(1/3), m is the film mass, F the field, and q = k_a m/(m_a κ) contains the wave number k_a and mass m_a in the anode. Direct integration of the wave equation is asserted to agree with the Airy formulas, with the sum of round trips and with the damped form, each within a stated tolerance. The program also asserts that the ripple nearly vanishes when the velocities match at the anode, and that the current formula agrees with an integral over cathode wave vectors. For a 5 nm film with rough silicon dioxide values, the output shows maxima of J/J₀ at 3.98, 4.92 and 5.90 V, where J₀ is the current density without an anode interface. The current density J itself rises throughout. Between 9 and 11 MV/cm the ratio of largest to smallest J/J₀ is 2.26 without scattering and 1.19 with an absorbing potential that follows the local wave number, for a rough mean free path of 1 nm. For a 10 nm film the same ratios are 1.07 and 1.01.

## Numerical check

```python
"""Ripple of Fowler-Nordheim current through a thin clean dielectric.

Result under test: for an opaque triangular barrier,
    T / T0 = 1 / (pi * (q*Ai(-s)**2 + Ai'(-s)**2 / q)),
T  = transmission with an abrupt anode, T0 = same ramp with no anode interface,
s  = kappa * (distance from turning point to anode),
kappa = (2 m e F / hbar^2)^(1/3), q = k_anode * m / (m_anode * kappa).
Its cause is the coherent sum of round trips between anode and turning point.
Units inside: eV, nm, V/nm. Energy zero: cathode Fermi level.
Oxide values are rough typical ones for silicon dioxide; metals are models.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.special import airy, ai_zeros, expit

E_CHARGE, HBAR = const.e, const.hbar
C0 = 2 * const.m_e * E_CHARGE / HBAR**2 * 1e-18      # 1/(eV nm^2)
PHI, FERMI, MOX, THICK = 3.0, 10.0, 0.42, 5.0
TEMP, MFP, EPS_OPT, EPS_STATIC = 300.0, 1.0, 2.2, 3.9
BREAKDOWN, TRAPS = 13.0, 1e12                        # MV/cm, 1/cm^2
IMAGE = E_CHARGE / (16 * np.pi * const.epsilon_0 * EPS_OPT) * 1e9


def airy_barrier(energy, field, thickness, mass=MOX, kinetic=None):
    """Exact transmission, transmission without anode, anode factor."""
    kinetic = FERMI + energy if kinetic is None else kinetic
    kappa = (C0 * mass * field) ** (1 / 3)
    z_cath = kappa * (PHI - energy) / field
    z_an = z_cath - kappa * thickness
    q_c = mass * np.sqrt(C0 * kinetic) / kappa
    q_a = mass * np.sqrt(C0 * (kinetic + field * thickness)) / kappa
    ai, aip, bi, bip = airy(z_an)
    a = np.pi * (bip + 1j * q_a * bi)
    b = np.pi * (-1j * q_a * ai - aip)
    ai0, aip0, bi0, bip0 = airy(z_cath)
    incoming = 0.5 * (a * ai0 + b * bi0 + 1j * (a * aip0 + b * bip0) / q_c)
    exact = q_a / q_c / np.abs(incoming) ** 2
    smooth = 4 / (np.pi * (q_c * bi0**2 + bip0**2 / q_c))
    factor = 1 / (np.pi * (q_a * ai**2 + aip**2 / q_a))
    return exact, smooth, factor


def wave_entry(energy, field, thickness, mass_anode=1.0, mfp=None,
               image=0.0, open_end=False, steps=1000):
    """Integrate the wave equation from anode to cathode (Runge-Kutta).

    Returns the flux entering the conduction band over the incident flux.
    """
    energy, field = np.broadcast_arrays(np.asarray(energy, float),
                                        np.asarray(field, float))
    c = C0 * MOX
    turn = (PHI - energy) / field

    def curvature(x):
        u = PHI - field * x
        if image:
            pull = image * (1 / max(x, 1e-9) + 1 / max(thickness - x, 1e-9))
            u = np.maximum(u - pull, -FERMI - field * x)
        g = c * (u - energy)
        if mfp is not None:
            g = g - 1j * np.sqrt(np.maximum(-g, 0)) / mfp
        return g

    k_in = MOX * np.sqrt(C0 * (FERMI + energy))
    slope = 1j * MOX * np.sqrt(
        C0 * (FERMI + energy + field * thickness) / mass_anode)
    if open_end:                       # outgoing wave on an unending ramp
        k2 = -curvature(thickness)
        slope = 1j * np.sqrt(k2) - c * field / (4 * k2)
    wave = np.ones_like(slope)
    flux = np.imag(slope)
    h = -thickness / steps
    g0 = curvature(thickness)
    for i in range(steps):
        x = thickness + i * h
        gm, g1 = curvature(x + h / 2), curvature(x + h)
        p1, d1 = slope, g0 * wave
        p2, d2 = slope + h / 2 * d1, gm * (wave + h / 2 * p1)
        p3, d3 = slope + h / 2 * d2, gm * (wave + h / 2 * p2)
        p4, d4 = slope + h * d3, g1 * (wave + h * p3)
        wave = wave + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
        slope = slope + h / 6 * (d1 + 2 * d2 + 2 * d3 + d4)
        g0 = g1
        # keep the flux at the first node on the barrier side
        flux = np.where(x + h >= turn + h,
                        np.imag(np.conj(wave) * slope), flux)
    incoming = 0.5 * (wave + slope / (1j * k_in))
    return flux / (k_in * np.abs(incoming) ** 2)


def round_trip(energy, field, thickness, mass_anode=1.0, mfp=np.inf):
    """Semiclassical round-trip factor z, reflection r, speed ratio, phase."""
    kinetic = field * thickness + energy - PHI
    run = kinetic / field
    k_ox = np.sqrt(C0 * MOX * kinetic)
    zeta = 2 / 3 * k_ox * run
    k_out = MOX * np.sqrt(
        C0 * (FERMI + energy + field * thickness) / mass_anode)
    rho = k_out / k_ox
    r = (1 - rho) / (1 + rho)
    z = r * np.exp(1j * (2 * zeta - np.pi / 2) - run / mfp)
    return z, r, rho, zeta


def current(trans, energies, temp=TEMP, mass=MOX):
    """Current density in A/cm^2 from transmission on the last axis."""
    kt = const.k * temp / E_CHARGE
    supply = kt * np.logaddexp(0, -energies / kt)
    pref = E_CHARGE**3 * mass * const.m_e / (2 * np.pi**2 * HBAR**3) / 1e4
    return pref * simpson(trans * supply, x=energies, axis=-1)


def extrema(x, y, sign=1):
    """Interior maxima (sign=1) or minima (sign=-1), parabola refined."""
    w = sign * y
    idx = np.where((w[1:-1] > w[:-2]) & (w[1:-1] > w[2:]))[0] + 1
    off = 0.5 * (w[idx - 1] - w[idx + 1]) / (
        w[idx - 1] - 2 * w[idx] + w[idx + 1])
    return x[idx] + off * (x[1] - x[0]), y[idx]


FIELDS = np.linspace(0.72, 1.36, 161)
ENERGIES = np.linspace(-1.2, 0.5, 341)


def curves(thickness=THICK, mass=MOX, temp=TEMP):
    t, t0, _ = airy_barrier(ENERGIES, FIELDS[:, None], thickness, mass)
    return current(t, ENERGIES, temp, mass), current(t0, ENERGIES, temp, mass)


def swing(fields, ratio):
    """Largest over smallest J/J0 between 9 and 11 MV/cm."""
    part = ratio[(fields > 0.8999) & (fields < 1.1001)]
    return part.max() / part.min()


# ---- one electron: closed forms against direct integration ----
test_fields = np.linspace(0.9, 1.36, 47)
numeric = wave_entry(0.0, test_fields, THICK)
exact, smooth, factor = airy_barrier(0.0, test_fields, THICK)
err_exact = np.max(np.abs(numeric / exact - 1))
err_factor = np.max(np.abs(numeric / smooth / factor - 1))
assert err_exact < 1e-4 and err_factor < 1e-4

open_num = wave_entry(0.0, np.array([0.8, 1.0, 1.2]), 20.0,
                      open_end=True, steps=6000)
open_form = airy_barrier(0.0, np.array([0.8, 1.0, 1.2]), 20.0)[1]
err_open = np.max(np.abs(open_num / open_form - 1))
assert err_open < 1e-3

# explicit sum of round trips; tolerance covers the semiclassical error
z, r, rho, zeta = round_trip(0.0, test_fields, THICK)
amplitude = sum(z**n for n in range(61))
trip_sum = (1 - r**2) * np.abs(amplitude) ** 2
err_trip = np.max(np.abs(trip_sum / (numeric / smooth) - 1))
assert err_trip < 0.08
phases = np.linspace(0, np.pi, 400, endpoint=False)
phase_mean = np.mean(1 / (1.8 * np.sin(phases)**2 + np.cos(phases)**2 / 1.8))
assert abs(phase_mean - 1) < 1e-10

# equal speeds at the anode: potential step stays, ripple must nearly vanish
kin_ox = test_fields * THICK - PHI
matched_mass = MOX * (FERMI + test_fields * THICK) / kin_ox
matched = wave_entry(0.0, test_fields, THICK, mass_anode=matched_mass) / smooth
err_matched = np.max(np.abs(matched - 1))
assert err_matched < 0.05
assert np.ptp(numeric / smooth) > 0.5

# damping: absorbing potential in a longer film with a strong mirror
long_fields = np.linspace(0.75, 1.0, 41)
damped_num = (wave_entry(0.0, long_fields, 8.0, mass_anode=0.25, mfp=4.0)
              / airy_barrier(0.0, long_fields, 8.0)[1])
zd = round_trip(0.0, long_fields, 8.0, 0.25, 4.0)[0]
zu = round_trip(0.0, long_fields, 8.0, 0.25)[0]
damped_form = (1 - np.abs(zd)**2) / np.abs(1 - zd)**2
undamped_form = (1 - np.abs(zu)**2) / np.abs(1 - zu)**2
err_damped = np.max(np.abs(damped_form / damped_num - 1))
assert err_damped < 0.10
assert np.max(np.abs(undamped_form / damped_num - 1)) > 0.3

# ---- current and the maxima of J/J0 ----
volts = FIELDS * THICK
j, j0 = curves()
ratio = j / j0
v_max, r_max = extrema(volts, ratio)
v_min, r_min = extrema(volts, ratio, -1)
assert np.all(np.diff(j) > 0)          # ripple, not a falling current
t0_map = airy_barrier(ENERGIES, FIELDS[:, None], THICK)[1]
mean_energy = current(t0_map * ENERGIES, ENERGIES) / j0
kappa = (C0 * MOX * FIELDS) ** (1 / 3)
s_mean = kappa * (volts + mean_energy - PHI) / FIELDS
s_fermi = kappa * (volts - PHI) / FIELDS
zeros = -ai_zeros(8)[0]
zeros = zeros[(zeros > s_mean[0]) & (zeros < s_mean[-1])]
v_zero = np.interp(zeros, s_mean, volts)
v_zero_fermi = np.interp(zeros, s_fermi, volts)
assert len(v_zero) == len(v_max)
assert np.max(np.abs(v_zero - v_max)) < 0.15   # spacing is near 1 V
assert np.all(v_max > v_zero_fermi)

# current formula against a direct integral over cathode wave vectors
mid = int(np.argmin(np.abs(FIELDS - 1.0)))
k_par = np.linspace(0, 4, 401)[None, :]
k_x = np.linspace(np.sqrt(C0 * 8), np.sqrt(C0 * 10.8), 801)[:, None]
kin_x = k_x**2 / C0
total = kin_x + k_par**2 / C0 - FERMI
normal = total - k_par**2 / (C0 * MOX)
t_k = airy_barrier(normal, FIELDS[mid], THICK, kinetic=kin_x)[0]
integrand = (k_par * 2 * k_x / C0 * t_k
             * expit(-total / (const.k * TEMP / E_CHARGE)))
j_k = (E_CHARGE**2 * 1e18 / (2 * np.pi**2 * HBAR) / 1e4
       * simpson(simpson(integrand, x=k_par[0], axis=1), x=k_x[:, 0]))
err_k = j_k / j[mid] - 1
assert abs(err_k) < 0.02

# mesh convergence of the current: finer and wider energy range
fine = np.linspace(-2.0, 0.7, 1081)
j_fine = current(airy_barrier(fine, FIELDS[:, None], THICK)[0], fine)
mesh_shift = np.max(np.abs(j_fine / j - 1))
assert mesh_shift < 2e-3

# ---- sizes of neglected effects ----
coarse_f, coarse_e = FIELDS[::2], np.linspace(-1.2, 0.5, 69)


def wave_ratio(thickness, **kw):
    t = wave_entry(coarse_e, coarse_f[:, None], thickness, **kw)
    t0 = airy_barrier(coarse_e, coarse_f[:, None], thickness)[1]
    return current(t, coarse_e) / current(t0, coarse_e)


def second_shift(x, y):
    peaks = extrema(x, y)[0]
    return peaks[np.argmin(np.abs(peaks - v_max[1]))] - v_max[1]


scat5 = wave_ratio(THICK, mfp=MFP)
scat10 = wave_ratio(2 * THICK, mfp=MFP)
img = wave_ratio(THICK, image=IMAGE)
j10, j010 = curves(thickness=2 * THICK)
swing5, swing10 = swing(FIELDS, ratio), swing(FIELDS, j10 / j010)
swing_s5, swing_s10 = swing(coarse_f, scat5), swing(coarse_f, scat10)
assert swing_s10 < swing_s5 < swing5 and swing10 < swing5
img_pair = [current(wave_entry(coarse_e, 1.0, THICK, image=IMAGE, steps=n),
                    coarse_e) for n in (1000, 2000)]
jc, jc0 = curves(temp=10.0)
jh, jh0 = curves(temp=400.0)
jt, jt0 = curves(thickness=THICK + 0.3)
jm, jm0 = curves(mass=0.50)
trap_field = (E_CHARGE * TRAPS * 1e4
              / (2 * EPS_STATIC * const.epsilon_0) / 1e8)

# ---- printed numbers ----
z1, r1, rho1, zeta1 = round_trip(0.0, 1.0, THICK)
t1, t01, b1 = airy_barrier(0.0, 1.0, THICK)
_, r10, rho10, _ = round_trip(0.0, 1.0, 2 * THICK)
print(f"input: thickness {THICK} nm, barrier {PHI} eV")
print(f"input: oxide mass {MOX} m_e, metal Fermi energy {FERMI} eV")
print(f"input: temperature {TEMP:.0f} K")
print("-- electron at the Fermi level, 5 V, 10 MV/cm --")
print(f"turning point {PHI:.2f} nm, run to anode {THICK - PHI:.2f} nm")
print(f"kappa {kappa[mid]:.3f} 1/nm, s {s_fermi[mid]:.3f}")
print(f"speed ratio anode/oxide {rho1:.3f}, r {r1:.3f}")
print(f"reflected fraction {r1**2:.4f}")
print(f"zeta {zeta1:.3f} rad, round trip {2*zeta1 - np.pi/2:.3f} rad")
print(f"T {t1:.3e}, T0 {t01:.3e}, T/T0 {b1:.3f}")
print(f"T/T0 from round trips {(1-r1**2)/abs(1-z1)**2:.3f}")
print(f"mean emission energy {mean_energy[mid]:.3f} eV")
print(f"current J {j[mid]:.3e} A/cm2, J0 {j0[mid]:.3e} A/cm2")
print("-- current ripple, 3.6 to 6.8 V --")
for n, (v, q) in enumerate(zip(v_max, r_max)):
    jv = np.exp(np.interp(v, volts, np.log(j)))
    print(f"max {n+1}: {v:.2f} V, {10*v/THICK:.1f} MV/cm, "
          f"J/J0 {q:.3f}, J {jv:.2e} A/cm2")
    print(f"  Airy zero {zeros[n]:.3f}: {v_zero[n]:.2f} V at mean energy, "
          f"{v_zero_fermi[n]:.2f} V at Fermi level")
for n, (v, q) in enumerate(zip(v_min, r_min)):
    print(f"min {n+1}: {v:.2f} V, J/J0 {q:.3f}")
print("-- swing = max/min of J/J0, 9 to 11 MV/cm --")
print(f"5 nm: coherent {swing5:.3f}, mean free path "
      f"{MFP} nm (rough) {swing_s5:.3f}")
print(f"10 nm: coherent {swing10:.3f}, with scattering {swing_s10:.3f}")
print(f"10 nm, 10 MV/cm: speed ratio {rho10:.3f}, r {r10:.3f}")
print(f"5 nm at 10 K {swing(FIELDS, jc/jc0):.3f}, "
      f"at 400 K {swing(FIELDS, jh/jh0):.3f}")
print("-- other neglected effects --")
print(f"J(400 K)/J(300 K) at 5 V: {jh[mid]/j[mid]:.3f}")
print(f"separate images of the two metals, permittivity {EPS_OPT} (rough): J/J0 at 5 V "
      f"{img[len(img)*0 + int(np.argmin(abs(coarse_f-1)))]:.2f}")
print(f"separate images: max 2 moves {second_shift(coarse_f*THICK, img):+.2f} V")
print(f"0.3 nm thicker: max 2 moves "
      f"{second_shift(FIELDS*(THICK+0.3), jt/jt0):+.2f} V")
print(f"oxide mass 0.50: max 2 moves {second_shift(volts, jm/jm0):+.2f} V")
print(f"{TRAPS:.0e} /cm2 charge at mid-film: field change "
      f"{trap_field:.2f} MV/cm")
print(f"rough breakdown {BREAKDOWN:.0f} MV/cm: {BREAKDOWN*THICK/10:.1f} V")
print(f"electrode speed approximation: J error {100*err_k:.2f} %")
print("-- largest relative differences in tests --")
print(f"Airy T {err_exact:.1e}, anode factor {err_factor:.1e}")
print(f"ramp without anode {err_open:.1e}")
print(f"round-trip sum {err_trip:.3f}, damping {err_damped:.3f}")
print(f"matched speeds, ripple left {err_matched:.3f}")
print(f"energy mesh shift of J {mesh_shift:.1e}")
print(f"image-force step shift of J {abs(img_pair[1]/img_pair[0]-1):.1e}")
print("no test failed")
```

It prints:

```
input: thickness 5.0 nm, barrier 3.0 eV
input: oxide mass 0.42 m_e, metal Fermi energy 10.0 eV
input: temperature 300 K
-- electron at the Fermi level, 5 V, 10 MV/cm --
turning point 3.00 nm, run to anode 2.00 nm
kappa 2.226 1/nm, s 4.451
speed ratio anode/oxide 1.775, r -0.279
reflected fraction 0.0780
zeta 6.261 rad, round trip 10.950 rad
T 1.813e-10, T0 2.017e-10, T/T0 0.898
T/T0 from round trips 0.876
mean emission energy -0.141 eV
current J 1.539e-02 A/cm2, J0 1.168e-02 A/cm2
-- current ripple, 3.6 to 6.8 V --
max 1: 3.98 V, 8.0 MV/cm, J/J0 1.751, J 3.95e-05 A/cm2
  Airy zero 2.338: 4.01 V at mean energy, 3.89 V at Fermi level
max 2: 4.92 V, 9.8 MV/cm, J/J0 1.372, J 1.10e-02 A/cm2
  Airy zero 4.088: 4.97 V at mean energy, 4.78 V at Fermi level
max 3: 5.90 V, 11.8 MV/cm, J/J0 1.215, J 6.32e-01 A/cm2
  Airy zero 5.521: 5.97 V at mean energy, 5.71 V at Fermi level
min 1: 4.48 V, J/J0 0.604
min 2: 5.43 V, J/J0 0.754
min 3: 6.44 V, J/J0 0.845
-- swing = max/min of J/J0, 9 to 11 MV/cm --
5 nm: coherent 2.260, mean free path 1.0 nm (rough) 1.186
10 nm: coherent 1.065, with scattering 1.009
10 nm, 10 MV/cm: speed ratio 1.095, r -0.046
5 nm at 10 K 2.466, at 400 K 2.029
-- other neglected effects --
J(400 K)/J(300 K) at 5 V: 1.081
separate images of the two metals, permittivity 2.2 (rough): J/J0 at 5 V 19.58
separate images: max 2 moves -0.20 V
0.3 nm thicker: max 2 moves -0.11 V
oxide mass 0.50: max 2 moves -0.16 V
1e+12 /cm2 charge at mid-film: field change 0.23 MV/cm
rough breakdown 13 MV/cm: 6.5 V
electrode speed approximation: J error 0.03 %
-- largest relative differences in tests --
Airy T 6.4e-08, anode factor 6.3e-08
ramp without anode 4.1e-06
round-trip sum 0.037, damping 0.074
matched speeds, ripple left 0.034
energy mesh shift of J 1.4e-04
image-force step shift of J 6.8e-04
no test failed
```
